# Kapitza conductance of an aluminium–silicon interface: acoustic and diffuse mismatch: test program

```python
"""Kapitza conductance of a welded plane between two isotropic solids.

Result under test, for linear dispersion and small temperature difference:
    h = pi^2 kB^4 T^3 / (15 hbar^3) * sum_j Gamma_j / c_j^2,
    Gamma_j = integral_0^1 t_j(mu) mu dmu,   mu = cos(angle of incidence).
Acoustic mismatch: t_j from continuity of displacement and traction.
Diffuse mismatch:  t_12 = S_2/(S_1+S_2),  S_i = sum_j 1/c_ij^2;
it equals 1/2 for identical media.
A medium is (density in g/cm^3, longitudinal speed, transverse speed in km/s).
Mode order: longitudinal L, in-plane transverse SV, out-of-plane transverse SH.
p is the slowness parallel to the interface, in s/km.
"""
import numpy as np
from scipy.constants import hbar, k as kB, h as planck
from scipy.integrate import quad

ALUMINIUM = (2.7, 6.4, 3.1)   # rough two-figure inputs
SILICON = (2.3, 9.0, 5.4)     # rough two-figure inputs
PREFACTOR = np.pi**2 * kB**4 / (15 * hbar**3)
PER_KM2 = 1e-6                # (s/km)^2 to (s/m)^2


def speeds(medium):
    return np.array([medium[1], medium[2], medium[2]])


def inverse_square_sum(medium):
    return np.sum(speeds(medium)**-2)


def plane_waves(medium, p, sign):
    """Displacements and tractions [point, component, mode], normal slownesses."""
    rho, c_long, c_trans = medium
    shear = rho * c_trans**2
    lame = rho * c_long**2 - 2 * shear
    c = speeds(medium)
    q = np.sqrt((c**-2 - p[:, None]**2).astype(complex))
    u = np.zeros((len(p), 3, 3), complex)
    u[:, 0, 0], u[:, 2, 0] = c_long * p, sign * c_long * q[:, 0]
    u[:, 0, 1], u[:, 2, 1] = sign * c_trans * q[:, 1], -c_trans * p
    u[:, 1, 2] = 1
    slow = np.zeros_like(u)
    slow[:, 0, :] = p[:, None]
    slow[:, 2, :] = sign * q
    traction = shear * (slow[:, 2:3, :] * u + slow * u[:, 2:3, :])
    traction[:, 2, :] += lame * np.sum(slow * u, axis=1)
    return u, traction, q


def scatter(first, second, p):
    """Energy fractions [point, outgoing, incident]; outgoing 0-2 are
    transmitted modes and 3-5 reflected modes. Evanescent input gives zero."""
    p = np.atleast_1d(np.asarray(p, float))
    u_in, f_in, q_first = plane_waves(first, p, 1)
    u_re, f_re, _ = plane_waves(first, p, -1)
    u_tr, f_tr, q_second = plane_waves(second, p, 1)
    matrix = np.concatenate([np.concatenate([u_tr, -u_re], axis=2),
                             np.concatenate([f_tr, -f_re], axis=2)], axis=1)
    amplitude = np.linalg.solve(matrix, np.concatenate([u_in, f_in], axis=1))
    flux_first = first[0] * speeds(first)**2 * q_first.real
    flux_second = second[0] * speeds(second)**2 * q_second.real
    flux_out = np.concatenate([flux_second, flux_first], axis=1)
    flux_in = np.where(flux_first > 0, flux_first, np.inf)
    return np.abs(amplitude)**2 * flux_out[:, :, None] / flux_in[:, None, :]


def angular_integrals(first, second, order=80):
    """Gamma_j, with the slowness range split at every critical value."""
    node, weight = np.polynomial.legendre.leggauss(order)
    y, weight = (node + 1) / 2, weight / 2
    breaks = np.unique(np.concatenate([1 / speeds(first), 1 / speeds(second)]))
    gammas = []
    for mode, c in enumerate(speeds(first)):
        edges = np.concatenate([[0], breaks[breaks < 1/c - 1e-12], [1/c]])
        total = 0.0
        for low, high in zip(edges[:-1], edges[1:]):
            p = low + (high - low) * np.sin(np.pi * y / 2)**2
            dp = (high - low) * np.pi / 2 * np.sin(np.pi * y) * weight
            t = scatter(first, second, p)[:, :3, mode].sum(axis=1)
            total += np.sum(t * p * dp)
        gammas.append(c**2 * total)
    return np.array(gammas)


def direct_conductance(first, second, temperature, constant_t=None):
    """Sum over incident wavevectors of v_z * hbar*omega * dn/dT * t."""
    n_theta, n_k = 6000, 4000
    theta = (np.arange(n_theta) + 0.5) * (np.pi / 2) / n_theta
    total = 0.0
    for mode, c in enumerate(speeds(first)):
        velocity = 1000 * c
        k_max = 40 * kB * 2.0 / (hbar * velocity)
        wave = (np.arange(n_k) + 0.5) * k_max / n_k
        x = hbar * velocity * wave / (kB * temperature)
        dn_dt = x / temperature / (4 * np.sinh(x / 2)**2)
        radial = np.sum(wave**2 * hbar * velocity * wave * dn_dt) * k_max / n_k
        if constant_t is None:
            t = scatter(first, second, np.sin(theta)/c)[:, :3, mode].sum(axis=1)
        else:
            t = constant_t
        angular = np.sum(np.sin(theta) * np.cos(theta) * t) * np.pi / 2 / n_theta
        total += 2 * np.pi / (2 * np.pi)**3 * velocity * radial * angular
    return total


def random_interface(first, second, radius, rng):
    """Haar-random lossless scattering between explicitly counted channels.
    Returns mean transmission and local temperature drop / incident drop."""
    grid = np.arange(-int(radius), int(radius) + 1)
    nx, ny = np.meshgrid(grid + 0.31, grid + 0.17)
    k_parallel = np.hypot(nx, ny).ravel()
    density_weights = []
    for medium in (first, second):
        parts = []
        for c in speeds(medium):
            sine = k_parallel * c / radius
            parts.append(1 / (c * np.sqrt(1 - sine[sine < 1]**2)))
        density_weights.append(np.concatenate(parts))
    n1, n2 = map(len, density_weights)
    size = n1 + n2
    gauss = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    unitary, upper = np.linalg.qr(gauss)
    phase = np.diag(upper) / np.abs(np.diag(upper))
    probability = np.abs(unitary * phase)**2
    transmission = probability[n1:, :n1].sum() / n1
    outgoing = probability[:, :n1].sum(axis=1)   # incident: 1 left, 0 right
    left = (1 + np.average(outgoing[:n1], weights=density_weights[0])) / 2
    right = np.average(outgoing[n1:], weights=density_weights[1]) / 2
    return transmission, left - right, n1, n2


# Modal flux equals energy density times normal group velocity.
p_test = np.array([0.02, 0.06, 0.10])
for solid in (ALUMINIUM, SILICON):
    u, traction, q = plane_waves(solid, p_test, 1)
    flux = np.sum(traction * u.conj(), axis=1).real
    assert np.allclose(flux, solid[0] * speeds(solid)**2 * q.real, rtol=1e-11)

# Energy conservation, including slownesses with evanescent waves.
p_all = np.array([0.03, 0.09, 0.13, 0.17, 0.22, 0.30])
fractions = scatter(ALUMINIUM, SILICON, p_all)
propagating = p_all[:, None] < 1 / speeds(ALUMINIUM)
energy_error = np.max(np.abs(fractions.sum(axis=1)[propagating] - 1))
assert energy_error < 1e-10

# Reciprocity of every transmitted pair of modes.
forward = scatter(ALUMINIUM, SILICON, p_test)[:, :3, :]
backward = scatter(SILICON, ALUMINIUM, p_test)[:, :3, :]
assert np.allclose(forward, backward.transpose(0, 2, 1), atol=1e-11)

# Closed forms for SH waves and for normal incidence.
cos_1 = np.sqrt(1 - (p_test * ALUMINIUM[2])**2)
cos_2 = np.sqrt(1 - (p_test * SILICON[2])**2)
a = ALUMINIUM[0] * ALUMINIUM[2] * cos_1
b = SILICON[0] * SILICON[2] * cos_2
assert np.allclose(forward[:, 2, 2], 4 * a * b / (a + b)**2, rtol=1e-11)
z1 = ALUMINIUM[0] * speeds(ALUMINIUM)
z2 = SILICON[0] * speeds(SILICON)
normal = np.diag(scatter(ALUMINIUM, SILICON, 0.0)[0, :3, :])
assert np.allclose(normal, 4 * z1 * z2 / (z1 + z2)**2, rtol=1e-11)

# Acoustic model: both sides, identical media, and the channel bound.
S1, S2 = inverse_square_sum(ALUMINIUM), inverse_square_sum(SILICON)
gamma_al = angular_integrals(ALUMINIUM, SILICON)
gamma_si = angular_integrals(SILICON, ALUMINIUM)
sum_al = np.sum(gamma_al / speeds(ALUMINIUM)**2)
sum_si = np.sum(gamma_si / speeds(SILICON)**2)
assert abs(sum_al / sum_si - 1) < 1e-7
gamma_same = angular_integrals(SILICON, SILICON)
assert np.allclose(gamma_same, 0.5, atol=1e-9)
p_scan = np.linspace(0.001, 0.32, 700)
summed_t = scatter(ALUMINIUM, SILICON, p_scan)[:, :3, :].sum(axis=(1, 2))
open_al = np.sum(p_scan[:, None] < 1 / speeds(ALUMINIUM), axis=1)
open_si = np.sum(p_scan[:, None] < 1 / speeds(SILICON), axis=1)
assert np.all(summed_t <= np.minimum(open_al, open_si) + 1e-9)
assert sum_al < min(S1, S2) / 2

# Diffuse model against random unitary scattering.
t12, t21 = S2 / (S1 + S2), S1 / (S1 + S2)
rng = np.random.default_rng(7)
t_random, drop_random, n_al, n_si = random_interface(ALUMINIUM, SILICON, 30, rng)
t_same, drop_same, n_left, n_right = random_interface(SILICON, SILICON, 30, rng)
# The finite channel grid counts areas to about two percent.
assert abs(t_random - t12) < 0.02
assert abs(t_same - 0.5) < 0.01
assert abs(drop_random - 0.5) < 0.02 and abs(drop_same - 0.5) < 0.02

# Conductance formulas against direct wavevector sums.
amm = PREFACTOR * PER_KM2 * sum_al
dmm = PREFACTOR * PER_KM2 * S1 * S2 / (2 * (S1 + S2))
bound = PREFACTOR * PER_KM2 * min(S1, S2) / 2
direct_2 = direct_conductance(ALUMINIUM, SILICON, 2.0)
direct_1 = direct_conductance(ALUMINIUM, SILICON, 1.0)
direct_back = direct_conductance(SILICON, ALUMINIUM, 2.0)
direct_dmm = direct_conductance(ALUMINIUM, SILICON, 2.0, t12)
direct_dmm_back = direct_conductance(SILICON, ALUMINIUM, 2.0, t21)
# Uniform angles resolve the critical-angle kinks to better than 1e-3.
for value in (direct_2, direct_back):
    assert abs(value / (8 * amm) - 1) < 1e-3
for value in (direct_dmm, direct_dmm_back):
    assert abs(value / (8 * dmm) - 1) < 1e-5
exponent = np.log2(direct_2 / direct_1)
assert abs(exponent - 3) < 1e-4


def heat_kernel(x):
    return x**4 / (4 * np.sinh(x / 2)**2) if x > 0 else 0.0


full_integral = quad(heat_kernel, 0, 100, epsabs=1e-11)[0]
assert abs(full_integral - 4 * np.pi**4 / 15) < 1e-8
ceiling = 1e12
shares = {}
for temperature in (2, 5, 10):
    x_ceiling = planck * ceiling / (kB * temperature)
    tail = quad(heat_kernel, x_ceiling, x_ceiling + 80, epsabs=1e-14)[0]
    shares[temperature] = tail / full_integral

# Worked example: L wave from aluminium at 30 degrees.
split = scatter(ALUMINIUM, SILICON, np.sin(np.pi / 6) / ALUMINIUM[1])[0, :, 0]
critical_l = np.degrees(np.arcsin(ALUMINIUM[1] / SILICON[1]))
critical_t = np.degrees(np.arcsin(ALUMINIUM[2] / SILICON[2]))

for name, solid in (("Al", ALUMINIUM), ("Si", SILICON)):
    print(f"{name} rough density: {solid[0]:.1f} g/cm^3")
    print(f"{name} rough speeds L, T: {solid[1]:.1f}, {solid[2]:.1f} km/s")
print(f"S_Al, S_Si: {S1:.5f}, {S2:.5f} s^2/km^2")
print(f"prefactor pi^2 kB^4/(15 hbar^3): {PREFACTOR:.5e} W K^-4 s^-2")
print(f"normal-incidence t for L, T: {normal[0]:.4f}, {normal[2]:.4f}")
print(f"critical angle Al to Si, L to L: {critical_l:.2f} deg")
print(f"critical angle Al to Si, T to T: {critical_t:.2f} deg")
print(f"L at 30 deg: transmitted L, SV: {split[0]:.4f}, {split[1]:.4f}")
print(f"L at 30 deg: reflected L, SV: {split[3]:.4f}, {split[4]:.4f}")
print(f"largest energy-balance error: {energy_error:.1e}")
for label, values in (("Al", gamma_al), ("Si", gamma_si)):
    print(f"AMM Gamma from {label}, L SV SH:", *[f"{v:.5f}" for v in values])
print("AMM mean t from Al, L SV SH:", *[f"{2*v:.4f}" for v in gamma_al])
print(f"AMM sum Gamma/c^2 from Al: {sum_al:.6f} s^2/km^2")
print(f"AMM sum Gamma/c^2 from Si: {sum_si:.6f} s^2/km^2")
print(f"DMM t Al to Si, Si to Al: {t12:.4f}, {t21:.4f}")
print(f"DMM sum Gamma/c^2: {t12*S1/2:.6f} s^2/km^2")
print(f"AMM h/T^3: {amm:.1f} W m^-2 K^-4")
print(f"DMM h/T^3: {dmm:.1f} W m^-2 K^-4")
print(f"upper bound h/T^3: {bound:.1f} W m^-2 K^-4")
print(f"AMM/DMM ratio: {amm/dmm:.4f}")
print(f"AMM/bound, DMM/bound: {amm/bound:.4f}, {dmm/bound:.4f}")
print(f"h at 2 K, AMM: {8*amm:.1f} W m^-2 K^-1")
print(f"h at 2 K, DMM: {8*dmm:.1f} W m^-2 K^-1")
print(f"direct sum at 2 K, AMM from Al: {direct_2:.1f} W m^-2 K^-1")
print(f"direct sum at 2 K, AMM from Si: {direct_back:.1f} W m^-2 K^-1")
print(f"direct sum at 2 K, DMM from Al: {direct_dmm:.1f} W m^-2 K^-1")
print(f"resistance at 2 K, AMM: {1/(8*amm):.4e} m^2 K W^-1")
print(f"resistance at 2 K, DMM: {1/(8*dmm):.4e} m^2 K W^-1")
print(f"temperature exponent from sums at 1 and 2 K: {exponent:.6f}")
print(f"random scattering channels Al, Si: {n_al}, {n_si}")
print(f"random scattering t Al to Si: {t_random:.4f}")
print(f"random scattering local/incident drop Al-Si: {drop_random:.4f}")
print(f"random scattering channels Si, Si: {n_left}, {n_right}")
print(f"random scattering t Si to Si: {t_same:.4f}")
print(f"random scattering local/incident drop Si-Si: {drop_same:.4f}")
print(f"AMM mean t Si to Si: {2*gamma_same.mean():.6f}")
same_amm = PREFACTOR * PER_KM2 * np.sum(gamma_same / speeds(SILICON)**2)
same_dmm = PREFACTOR * PER_KM2 * S2 / 4
print(f"Si-Si h/T^3, AMM: {same_amm:.1f} W m^-2 K^-4")
print(f"Si-Si h/T^3, DMM: {same_dmm:.1f} W m^-2 K^-4")
print(f"chosen frequency ceiling: {ceiling/1e12:.1f} THz")
for temperature, share in shares.items():
    print(f"share of h above ceiling at {temperature} K: {100*share:.3g} %")
print("success")
```

It prints:

```
Al rough density: 2.7 g/cm^3
Al rough speeds L, T: 6.4, 3.1 km/s
Si rough density: 2.3 g/cm^3
Si rough speeds L, T: 9.0, 5.4 km/s
S_Al, S_Si: 0.23253, 0.08093 s^2/km^2
prefactor pi^2 kB^4/(15 hbar^3): 2.03851e+10 W K^-4 s^-2
normal-incidence t for L, T: 0.9919, 0.9621
critical angle Al to Si, L to L: 45.33 deg
critical angle Al to Si, T to T: 35.03 deg
L at 30 deg: transmitted L, SV: 0.9060, 0.0836
L at 30 deg: reflected L, SV: 0.0001, 0.0102
largest energy-balance error: 4.4e-16
AMM Gamma from Al, L SV SH: 0.30250 0.13410 0.15823
AMM Gamma from Si, L SV SH: 0.48863 0.44635 0.48012
AMM mean t from Al, L SV SH: 0.6050 0.2682 0.3165
AMM sum Gamma/c^2 from Al: 0.037804 s^2/km^2
AMM sum Gamma/c^2 from Si: 0.037804 s^2/km^2
DMM t Al to Si, Si to Al: 0.2582, 0.7418
DMM sum Gamma/c^2: 0.030018 s^2/km^2
AMM h/T^3: 770.6 W m^-2 K^-4
DMM h/T^3: 611.9 W m^-2 K^-4
upper bound h/T^3: 824.9 W m^-2 K^-4
AMM/DMM ratio: 1.2594
AMM/bound, DMM/bound: 0.9342, 0.7418
h at 2 K, AMM: 6165.2 W m^-2 K^-1
h at 2 K, DMM: 4895.4 W m^-2 K^-1
direct sum at 2 K, AMM from Al: 6165.2 W m^-2 K^-1
direct sum at 2 K, AMM from Si: 6165.2 W m^-2 K^-1
direct sum at 2 K, DMM from Al: 4895.4 W m^-2 K^-1
resistance at 2 K, AMM: 1.6220e-04 m^2 K W^-1
resistance at 2 K, DMM: 2.0427e-04 m^2 K W^-1
temperature exponent from sums at 1 and 2 K: 3.000000
random scattering channels Al, Si: 655, 230
random scattering t Al to Si: 0.2597
random scattering local/incident drop Al-Si: 0.5007
random scattering channels Si, Si: 230, 230
random scattering t Si to Si: 0.5006
random scattering local/incident drop Si-Si: 0.5007
AMM mean t Si to Si: 1.000000
Si-Si h/T^3, AMM: 824.9 W m^-2 K^-4
Si-Si h/T^3, DMM: 412.5 W m^-2 K^-4
chosen frequency ceiling: 1.0 THz
share of h above ceiling at 2 K: 5.75e-05 %
share of h above ceiling at 5 K: 3.5 %
share of h above ceiling at 10 K: 44.2 %
success
```
